# Why and when upward-selective emission cools a vertical wall better: verification in Python

```python
# RESULT UNDER TEST
# A vertical wall emitting upward and only in the 8-13 um air window can run cooler
# than a broadband diffuse wall, because the latter takes up heat from warm ground
# and facades. The order is decided by the net power of both coats at the diffuse
# wall's steady temperature, and it can reverse.
# Symbols: psi = profile angle above the horizontal, in the plane across the street;
# alpha = angle out of that plane; tilt = mirror angle from the vertical in a sawtooth
# with horizontal black ledges; emissivity of the sawtooth = 1-cos(psi+2 tilt)/cos(psi),
# clipped to [0,1]. Net power is positive when the wall loses heat. SI units inside.
from functools import lru_cache
import numpy as np
from scipy.constants import h as planck, c as light, k as boltz, sigma
from scipy.linalg import expm
from scipy.optimize import brentq

WIDTH, HEIGHT, POINT = 20.0, 10.0, 5.0
BASE = dict(air=305.0, ground=325.0, facade=315.0, sky_drop=0.0,
            clear=0.75, far=0.0, reflect=0.0)
AIR = BASE["air"]
CONV, LOAD = 8.0, 10.0
TILT = np.radians(30.0)
roof = np.arctan((HEIGHT - POINT) / WIDTH)
base_angle = -np.arctan(POINT / WIDTH)


def below(wavelength, T):
    """Blackbody exitance at wavelengths shorter than the given one (series)."""
    x = planck * light / (wavelength * boltz * T)
    n = np.arange(1, 61)
    s = np.sum(np.exp(-n * x) * (x**3 / n + 3*x**2 / n**2 + 6*x / n**3 + 6 / n**4))
    return sigma * T**4 * 15 / np.pi**4 * s


def band(lo_um, hi_um, T):
    return below(hi_um * 1e-6, T) - below(lo_um * 1e-6, T)


def window(T):
    return band(8, 13, T)


def outside(T):
    return sigma * T**4 - window(T)


def sawtooth(psi, tilt):
    return np.clip(1 - np.cos(psi + 2 * tilt) / np.cos(psi), 0, 1)


def trace(psi, tilt, ledge_abs=1.0, mirror_abs=0.0, rays=1000):
    """Absorbed fraction of a parallel beam entering one tooth of unit pitch."""
    depth = np.tan(tilt)
    nx, nz = np.cos(tilt), -np.sin(tilt)
    z = (np.arange(rays) + 0.5) / rays
    x = np.full(rays, depth)
    vx, vz = np.full(rays, -np.cos(psi)), np.full(rays, -np.sin(psi))
    weight, taken = np.ones(rays), 0.0
    for _ in range(40):
        vn = vx * nx + vz * nz
        with np.errstate(divide="ignore", invalid="ignore"):
            to_ledge = np.where(vz < 0, -z / vz, np.inf)
            to_mirror = np.where(vn < 0, -(x * nx + z * nz) / vn, np.inf)
            to_open = np.where(vx > 0, (depth - x) / vx, np.inf)
        ways = np.stack([to_ledge, to_mirror, to_open])
        hit, step = ways.argmin(axis=0), ways.min(axis=0)
        x, z = x + step * vx, z + step * vz
        ledge, mirror = hit == 0, hit == 1
        taken += ledge_abs * weight[ledge].sum() + mirror_abs * weight[mirror].sum()
        weight[ledge] *= 1 - ledge_abs
        weight[mirror] *= 1 - mirror_abs
        weight[hit == 2] = 0
        vz[ledge] *= -1
        vx[mirror] -= 2 * vn[mirror] * nx
        vz[mirror] -= 2 * vn[mirror] * nz
        if not weight.any():
            break
    return taken / rays


# Quadrature nodes in profile angle, split at every edge of source and emissivity
edges = [-np.pi/2, -TILT, base_angle, roof, TILT, np.pi/2]
gx, gw = np.polynomial.legendre.leggauss(24)
psi = np.concatenate([(a + b)/2 + (b - a)/2 * gx for a, b in zip(edges, edges[1:])])
view = np.concatenate([(b - a)/2 * gw for a, b in zip(edges, edges[1:])]) * np.cos(psi)/2
is_ground, is_sky = psi < base_angle, psi > roof
is_facade = ~(is_ground | is_sky)
ax, aw = np.polynomial.legendre.leggauss(60)
alpha, aweight = ax * np.pi/2, aw * np.pi/2


@lru_cache(maxsize=None)
def slant(t):
    """Sky transmittance at each profile angle, averaged along the street."""
    out = np.zeros_like(psi)
    path = 1 / (np.cos(alpha)[None, :] * np.sin(psi[is_sky])[:, None])
    out[is_sky] = (t**path * np.cos(alpha)**2) @ aweight * 2 / np.pi
    return out


def parts(T, coat, **changes):
    """Net power to ground, facade and sky; coat = emissivity in and out of window."""
    s = {**BASE, **changes}
    sky = s["air"] - s["sky_drop"]
    r, t = s["reflect"], s["clear"]
    come_in = (1 - slant(t)) * window(sky)
    come_out = outside(sky) - slant(s["far"]) * band(17, 22, sky)
    for mask, name in ((is_ground, "ground"), (is_facade, "facade")):
        come_in[mask] = (1 - r) * window(s[name]) + r * (1 - t) * window(sky)
        come_out[mask] = (1 - r) * outside(s[name]) + r * outside(sky)
    flow = view * (coat[0] * (window(T) - come_in) + coat[1] * (outside(T) - come_out))
    return np.array([flow[m].sum() for m in (is_ground, is_facade, is_sky)])


def power(T, coat, **changes):
    return parts(T, coat, **changes).sum()


def steady(coat, load=LOAD, conv=CONV, **changes):
    return brentq(lambda T: power(T, coat, **changes) + conv * (T - AIR) - load, 200, 450)


one, none, saw = np.ones_like(psi), np.zeros_like(psi), sawtooth(psi, TILT)
coats = {"broadband diffuse": (one, one), "window diffuse": (one, none),
         "broadband upward": (saw, saw), "window upward": (saw, none)}
diffuse, upward = coats["broadband diffuse"], coats["window upward"]

# View fractions against the closed forms
assert abs(view[is_sky].sum() - (1 - np.sin(roof)) / 2) < 1e-10
assert abs(view[is_facade].sum() - np.sin(roof)) < 1e-10

# Sawtooth emissivity against ray tracing, for three tilts
worst_trace = 0.0
for tilt in np.radians([20, 30, 40]):
    for angle in np.radians(np.arange(-85, 86, 10)):
        worst_trace = max(worst_trace, abs(trace(angle, tilt) - sawtooth(angle, tilt)))
    grid = np.arcsin((np.arange(80) + 0.5) / 40 - 1)
    mean = np.mean([trace(a, tilt) for a in grid])
    assert abs(mean - np.sin(tilt)) < 0.003   # finite number of rays and angles
assert worst_trace < 0.003                    # one thousand rays per beam


# Flat coats: specular reflection of a film on a perfect mirror, p polarization
def film_absorption(kx, xx, zz, xz, zx, thickness):
    m = np.array([[-kx * zx / zz, 1 - kx**2 / zz],
                  [xx - xz * zx / zz, -kx * xz / zz]], complex)
    ex, hy = expm(-1j * thickness * m) @ np.array([0, 1])
    kz = np.sqrt(1 - kx**2)
    return 1 - abs((kz - ex / hy) / (kz + ex / hy))**2


e1, e2, lean = 2 + 0.5j, 5 + 1.0j, np.radians(35)
xx = e1 * np.cos(lean)**2 + e2 * np.sin(lean)**2
zz = e1 * np.sin(lean)**2 + e2 * np.cos(lean)**2
xz = (e2 - e1) * np.sin(lean) * np.cos(lean)
for kx in (0.2, 0.5, 0.8):
    up, down = (film_absorption(q, xx, zz, xz, xz, 1.0) for q in (kx, -kx))
    assert abs(up - down) < 1e-10 and up > 0.01
gyro = [film_absorption(q, 3 + 0.5j, 3 + 0.5j, 1j, -1j, 1.0) for q in (0.7, -0.7)]
tilted = [film_absorption(q, xx, zz, xz, xz, 1.0) for q in (0.7, -0.7)]
assert abs(gyro[0] - gyro[1]) > 0.01

# Direct sum over wavelengths and directions, sources found by ray-street intersection
N = 400
u, phi = np.meshgrid((np.arange(N) + 0.5) / N, (np.arange(N) + 0.5) * 2*np.pi / N)
ux, uz = np.sqrt(1 - u), np.sqrt(u) * np.sin(phi)
landing = POINT + WIDTH * uz / ux
hits_ground, hits_sky = landing < 0, landing > HEIGHT
table = np.radians(np.arange(-90, 91))
traced = np.interp(np.arctan2(uz, ux), table, [trace(a, TILT) for a in table])
air_path = np.where(hits_sky, BASE["clear"]**(1 / np.where(hits_sky, uz, 1)), 0)


def exitance_density(lam, T):
    return 2*np.pi*planck*light**2 / lam**5 / np.expm1(planck*light / (lam*boltz*T))


T_test = 300.0
direct = dict.fromkeys(coats, 0.0)
lx, lw = np.polynomial.legendre.leggauss(24)
for lo, hi in ((2, 8), (8, 13), (13, 1000)):
    half = np.log(hi / lo) / 2
    for node, w in zip(lx, lw):
        lam = 1e-6 * np.sqrt(lo * hi) * np.exp(half * node)
        in_window = lo == 8
        sky = exitance_density(lam, AIR) * (1 - air_path * in_window)
        arriving = np.where(hits_ground, exitance_density(lam, BASE["ground"]),
                   np.where(hits_sky, sky, exitance_density(lam, BASE["facade"])))
        gain = (exitance_density(lam, T_test) - arriving) * w * half * lam
        flat_sum, saw_sum = gain.mean(), (traced * gain).mean()
        direct["broadband diffuse"] += flat_sum
        direct["broadband upward"] += saw_sum
        if in_window:
            direct["window diffuse"] += flat_sum
            direct["window upward"] += saw_sum
worst_power = max(abs(direct[n] - power(T_test, coats[n])) for n in coats)
assert worst_power < 0.3   # W/m2; finite angular grid across sharp source edges

# Ordering rule on random streets, with both outcomes present
rng = np.random.default_rng(4)
signs = []
for _ in range(80):
    street = dict(ground=rng.uniform(280, 335), facade=rng.uniform(285, 325))
    load, conv = rng.uniform(0, 250), rng.uniform(3, 20)
    Td, Tu = steady(diffuse, load, conv, **street), steady(upward, load, conv, **street)
    better = power(Td, upward, **street) > power(Td, diffuse, **street)
    assert better == (Tu < Td)
    signs.append(better)
assert 0 < sum(signs) < len(signs)

# Cause: remove only the warmth of ground and facade
at_air = {n: power(AIR, coat) for n, coat in coats.items()}
temps = {n: steady(coat) for n, coat in coats.items()}
gap = temps["broadband diffuse"] - temps["window upward"]
mild = dict(ground=AIR, facade=AIR)
mild_power = [power(AIR, coat, **mild) for coat in (diffuse, upward)]
mild_gap = steady(diffuse, **mild) - steady(upward, **mild)
assert at_air["broadband diffuse"] < 0 < at_air["window upward"]
assert mild_power[0] > mild_power[1]
assert gap > 0 and abs(mild_gap) < 0.3 * gap


def warmed(scale):
    return dict(ground=AIR + scale * (BASE["ground"] - AIR),
                facade=AIR + scale * (BASE["facade"] - AIR))


tie = brentq(lambda s: power(AIR, upward, **warmed(s)) - power(AIR, diffuse, **warmed(s)), 0, 1)


def conductance(coat):
    hot = dict(ground=BASE["ground"] + 0.5, facade=BASE["facade"] + 0.5)
    cold = dict(ground=BASE["ground"] - 0.5, facade=BASE["facade"] - 0.5)
    return power(AIR, coat, **cold) - power(AIR, coat, **hot)


# Crossover with solar load, and extra sunlight that cancels the advantage
T_cross = brentq(lambda T: power(T, upward) - power(T, diffuse), AIR, 400)
S_cross = power(T_cross, diffuse) + CONV * (T_cross - AIR)
assert steady(upward, S_cross - 20) < steady(diffuse, S_cross - 20)
assert steady(upward, S_cross + 20) > steady(diffuse, S_cross + 20)
T_diff = temps["broadband diffuse"]
extra = power(T_diff, upward) - power(T_diff, diffuse)
assert abs(steady(upward, LOAD + extra) - T_diff) < 1e-6

# Neglected effects, each given as the new temperature advantage
real_up = (np.array([trace(a, TILT, 0.95, 0.03, 400) for a in psi]),
           np.array([trace(a, TILT, 0.10, 0.03, 400) for a in psi]))
real_flat = (0.95 * one, 0.95 * one)
area = np.tan(TILT) + 1 / np.cos(TILT)


def advantage(flat=diffuse, toothed=upward, factor=1.0, conv=CONV, **changes):
    return steady(flat, conv=conv, **changes) - steady(toothed, conv=factor*conv, **changes)


effects = {
    "imperfect emitter and mirrors": advantage(real_flat, real_up),
    "humid air, zenith transmittance 0.5": advantage(clear=0.5),
    "surroundings reflect 5 % of sky": advantage(reflect=0.05),
    "17-22 um window, transmittance 0.2": advantage(far=0.2),
    "sky emits from air 3 K cooler": advantage(sky_drop=3.0),
    "convection scaled by sawtooth area": advantage(factor=area),
    "strong wind, h = 20 W/m2K": advantage(conv=20.0),
    "first six together": advantage(real_flat, real_up, area, clear=0.5, reflect=0.05,
                                    far=0.2, sky_drop=3.0)}

print(f"street width, building height, wall point: {WIDTH:.0f}, {HEIGHT:.0f}, {POINT:.0f} m")
print(f"air, facade, ground: {AIR:.0f}, {BASE['facade']:.0f}, {BASE['ground']:.0f} K")
print(f"zenith window transmittance: {BASE['clear']:.2f}")
print(f"convection: {CONV:.0f} W/m2K; absorbed sunlight: {LOAD:.0f} W/m2")
print(f"opposite roof angle: {np.degrees(roof):.2f} deg")
print("view fractions ground, facade, sky: "
      + ", ".join(f"{view[m].sum():.4f}" for m in (is_ground, is_facade, is_sky)))
print("upward-weighted fractions ground, facade, sky: "
      + ", ".join(f"{(view*saw)[m].sum():.4f}" for m in (is_ground, is_facade, is_sky)))
print("transmitted sky fraction K_t, diffuse and upward: "
      f"{(view*slant(0.75)).sum():.4f}, {(view*saw*slant(0.75)).sum():.4f}")
for name in ("air", "facade", "ground"):
    T = BASE[name]
    print(f"exitance at {name} temperature, total and 8-13 um: "
          f"{sigma*T**4:.1f}, {window(T):.1f} W/m2")
print("sawtooth emissivity at -30, -15, 0, 15, 30 deg: "
      + ", ".join(f"{sawtooth(np.radians(a), TILT):.3f}" for a in (-30, -15, 0, 15, 30)))
print(f"ledge area per wall area: {np.tan(TILT):.3f}; hemispherical mean: {(view*saw).sum():.3f}")
print(f"largest ray-trace deviation of emissivity: {worst_trace:.4f}")
print(f"tilted-axis film, absorptance up and down: {tilted[0]:.4f}, {tilted[1]:.4f}")
print(f"gyrotropic film, absorptance up and down: {gyro[0]:.4f}, {gyro[1]:.4f}")
print(f"largest deviation, direct sum from power formula: {worst_power:.3f} W/m2")
for name, coat in coats.items():
    g, f, s = parts(AIR, coat)
    print(f"{name}, wall at air T: ground {g:.1f}, facade {f:.1f}, sky {s:.1f}, "
          f"net {at_air[name]:.1f} W/m2")
for name in coats:
    print(f"{name}, steady temperature: {temps[name]:.2f} K ({temps[name]-AIR:+.2f} K from air)")
print(f"advantage of window upward over broadband diffuse: {gap:.2f} K")
print("conductance to ground plus facade, diffuse and upward: "
      f"{conductance(diffuse):.2f}, {conductance(upward):.2f} W/m2K")
print("surroundings at air T, net power diffuse and upward: "
      f"{mild_power[0]:.1f}, {mild_power[1]:.1f} W/m2")
print(f"surroundings at air T, steady advantage: {mild_gap:.2f} K")
print(f"tie for wall at air T: ground {tie*(BASE['ground']-AIR):.1f} K and "
      f"facade {tie*(BASE['facade']-AIR):.1f} K above air")
print(f"crossover wall temperature: {T_cross:.1f} K; absorbed sunlight: {S_cross:.0f} W/m2")
print(f"extra absorbed sunlight cancelling the advantage: {extra:.1f} W/m2")
print(f"random streets where upward wins: {sum(signs)} of {len(signs)}")
print(f"sawtooth surface area per wall area: {area:.3f}")
for label, value in effects.items():
    print(f"advantage with {label}: {value:.2f} K")
print(f"diffraction blur, 1 mm pitch at 13 um: {np.degrees(13e-6/(1e-3*np.tan(TILT))):.1f} deg")
print("done: every assertion held")
```

Output:

```
street width, building height, wall point: 20, 10, 5 m
air, facade, ground: 305, 315, 325 K
zenith window transmittance: 0.75
convection: 8 W/m2K; absorbed sunlight: 10 W/m2
opposite roof angle: 14.04 deg
view fractions ground, facade, sky: 0.3787, 0.2425, 0.3787
upward-weighted fractions ground, facade, sky: 0.0193, 0.1213, 0.3595
transmitted sky fraction K_t, diffuse and upward: 0.2035, 0.1968
exitance at air temperature, total and 8-13 um: 490.7, 159.9 W/m2
exitance at facade temperature, total and 8-13 um: 558.3, 185.5 W/m2
exitance at ground temperature, total and 8-13 um: 632.6, 213.3 W/m2
sawtooth emissivity at -30, -15, 0, 15, 30 deg: 0.000, 0.268, 0.500, 0.732, 1.000
ledge area per wall area: 0.577; hemispherical mean: 0.500
largest ray-trace deviation of emissivity: 0.0005
tilted-axis film, absorptance up and down: 0.6010, 0.6010
gyrotropic film, absorptance up and down: 0.5296, 0.6224
largest deviation, direct sum from power formula: 0.003 W/m2
broadband diffuse, wall at air T: ground -53.8, facade -16.4, sky 32.5, net -37.6 W/m2
window diffuse, wall at air T: ground -20.2, facade -6.2, sky 32.5, net 6.1 W/m2
broadband upward, wall at air T: ground -2.7, facade -8.2, sky 31.5, net 20.5 W/m2
window upward, wall at air T: ground -1.0, facade -3.1, sky 31.5, net 27.3 W/m2
broadband diffuse, steady temperature: 308.27 K (+3.27 K from air)
window diffuse, steady temperature: 305.37 K (+0.37 K from air)
broadband upward, steady temperature: 304.06 K (-0.94 K from air)
window upward, steady temperature: 303.12 K (-1.88 K from air)
advantage of window upward over broadband diffuse: 5.16 K
conductance to ground plus facade, diffuse and upward: 4.67, 0.38 W/m2K
surroundings at air T, net power diffuse and upward: 32.5, 31.5 W/m2
surroundings at air T, steady advantage: 0.76 K
tie for wall at air T: ground 0.4 K and facade 0.2 K above air
crossover wall temperature: 316.7 K; absorbed sunlight: 136 W/m2
extra absorbed sunlight cancelling the advantage: 47.6 W/m2
random streets where upward wins: 24 of 80
sawtooth surface area per wall area: 1.732
advantage with imperfect emitter and mirrors: 4.64 K
advantage with humid air, zenith transmittance 0.5: 4.55 K
advantage with surroundings reflect 5 % of sky: 4.78 K
advantage with 17-22 um window, transmittance 0.2: 5.06 K
advantage with sky emits from air 3 K cooler: 4.89 K
advantage with convection scaled by sawtooth area: 4.42 K
advantage with strong wind, h = 20 W/m2K: 2.61 K
advantage with first six together: 3.50 K
diffraction blur, 1 mm pitch at 13 um: 1.3 deg
done: every assertion held
```
